**Stochastic Lanczos quadrature: separate tests of quadrature and sampling errors**

The program estimates $\operatorname{tr}f(A)$ for an $n\times n$ symmetric matrix from $N$ random sign vectors and $m$ Lanczos steps per vector. The quadrature error is bounded by a Chebyshev tail that decays as $\rho^{-2m}$, where $\rho$ is the Bernstein ellipse parameter; the sampling variance is $V/N$, with $V=2\sum_{i\ne j}f(A)_{ij}^2$. It asserts Gauss exactness through degree $2m-1$ and the predicted deficit at degree $2m$ on a random matrix. Enumeration of all sign vectors of a ten-site chain tests the mean, the variance and the combined mean-square error. Chebyshev coefficients of the logarithm and the Fermi function are compared with numerical cosine sums, and the arcsine distribution tests that the rate is attained. On a 400-orbital lattice, the quadrature bounds are asserted for every probe at the listed values of $m$, as is the positive sign of the logarithmic error. The output shows that, at the chosen 6 steps for the log determinant and 36 for the electron count, sampling dominates the total error. The same Lanczos data also give electron counts at three chemical potentials, each asserted to agree with diagonalization within the quadrature bound plus 4.5 standard errors.

## Program and output

```python
# Stochastic Lanczos quadrature for tr f(A), A real symmetric (n x n).
# Result under test: estimate - tr f(A) = quadrature error + sampling error.
# Quadrature error per probe <= 2 n sum_{k>=2m} |c_k|, decaying as rho^(-2m);
# sampling variance = V/N with V = 2 sum_{i != j} f(A)_ij^2.
# m: Lanczos steps, N: random sign vectors (probes), c_k: Chebyshev
# coefficients of f on the spectral interval, rho: Bernstein ellipse parameter.
# Functions: ln x (log det) and 2/(1+exp((x-mu)/kT)) (electron count).
import itertools
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy.sparse import csr_matrix
from scipy.special import expit

rng = np.random.default_rng(12345)


def lanczos(matrix, start, steps):
    """Diagonal and off-diagonal Lanczos coefficients, reorthogonalized."""
    basis = np.zeros((steps, len(start)))
    alpha, beta = np.zeros(steps), np.zeros(steps)
    q = start / np.linalg.norm(start)
    for j in range(steps):
        basis[j] = q
        w = matrix @ q
        alpha[j] = q @ w
        for _ in range(2):
            w = w - basis[:j + 1].T @ (basis[:j + 1] @ w)
        beta[j] = np.linalg.norm(w)
        if j + 1 < steps:
            assert beta[j] > 1e-10
            q = w / beta[j]
    return alpha, beta


def gauss_rule(coefficients, m):
    alpha, beta = coefficients
    nodes, vectors = eigh_tridiagonal(alpha[:m], beta[:m - 1])
    return nodes, vectors[0]**2


def quadrature_samples(runs, m, function, size):
    values = []
    for run in runs:
        nodes, weights = gauss_rule(run, m)
        values.append(size * np.dot(weights, function(nodes)))
    return np.array(values)


def matrix_function(matrix, function):
    values, vectors = np.linalg.eigh(matrix)
    return (vectors * function(values)) @ vectors.T


def sampling_variance(b):
    return 2 * (np.sum(b**2) - np.sum(np.diag(b)**2))


def log_rho(a, b):
    root = np.sqrt(b / a)
    return (root + 1) / (root - 1)


def log_bound(a, b, m, size):
    rho = log_rho(a, b)
    return 2 * size / m * rho**(-2 * m) / (1 - 1 / rho)


def fermi_poles(mu, kt, center, half):
    # 20000 poles: the omitted tail of the k = 3 coefficient is below 1e-12
    odd = 2 * np.arange(20000) + 1
    t = (mu + 1j * np.pi * kt * odd - center) / half
    s = np.sqrt(t - 1) * np.sqrt(t + 1)
    return t + s, s


def fermi_bound(mu, kt, center, half, m, size):
    r, s = fermi_poles(mu, kt, center, half)
    terms = abs(r)**(-2.0 * m) / (abs(s) * (1 - 1 / abs(r)))
    return 16 * size * kt / half * np.sum(terms)


def chebyshev_coefficients(function, center, half, kmax):
    count = 1000
    angle = (np.arange(count) + 0.5) * np.pi / count
    values = function(center + half * np.cos(angle))
    return np.array([2 * np.mean(values * np.cos(k * angle))
                     for k in range(kmax + 1)])


# Gauss exactness, and its failure at degree 2m, on a random matrix
g = rng.normal(size=(30, 30))
g = (g + g.T) / np.sqrt(240)
z = rng.choice([-1.0, 1.0], size=30)
m_test = 5
run = lanczos(g, z, m_test)
nodes, weights = gauss_rule(run, m_test)
for degree in range(2 * m_test + 1):
    direct = z @ np.linalg.matrix_power(g, degree) @ z / 30
    deficit = direct - weights @ nodes**degree
    if degree < 2 * m_test:
        assert abs(deficit) < 1e-12
    else:
        assert deficit > 1e-8
        assert np.isclose(deficit, np.prod(run[1]**2), rtol=1e-6)

# All sign vectors of a ten-site chain: exact expectation values
small = np.eye(10) + 0.2 * (np.eye(10, k=1) + np.eye(10, k=-1))
small_log = matrix_function(small, np.log)
signs = np.array(list(itertools.product([-1.0, 1.0], repeat=10)))
forms = np.einsum('ij,ij->i', signs @ small_log, signs)
small_trace = np.linalg.slogdet(small)[1]
small_v = sampling_variance(small_log)
assert np.isclose(forms.mean(), small_trace, atol=1e-11)
assert np.isclose(forms.var(), small_v, rtol=1e-10)
small_runs = [lanczos(small, v, 2) for v in signs]
small_slq = quadrature_samples(small_runs, 2, np.log, 10)
pair_means = (small_slq[:, None] + small_slq[None, :]) / 2
pair_mse = np.mean((pair_means - small_trace)**2)
small_bias = np.mean(small_slq - forms)
assert np.isclose(pair_mse, small_bias**2 + small_slq.var() / 2, rtol=1e-9)
assert np.sqrt(pair_mse) <= log_bound(0.6, 1.4, 2, 10) + np.sqrt(small_v / 2)

# Lattice model
side = 20
n = side**2
path = np.eye(side, k=1) + np.eye(side, k=-1)
neighbours = np.kron(path, np.eye(side)) + np.kron(np.eye(side), path)
overlap_parameter, hopping, disorder = 0.2, -1.0, 1.0
kt, mu = 0.2, -0.5
overlap = np.eye(n) + overlap_parameter * neighbours
site_energy = rng.uniform(-disorder, disorder, n)
hamiltonian = np.diag(site_energy) + hopping * neighbours
a_s, b_s = 1 - 4 * overlap_parameter, 1 + 4 * overlap_parameter
half_h = disorder + 4 * abs(hopping)
eig_s = np.linalg.eigvalsh(overlap)
eig_h = np.linalg.eigvalsh(hamiltonian)
assert a_s <= eig_s[0] and eig_s[-1] <= b_s
assert -half_h <= eig_h[0] and eig_h[-1] <= half_h


def occupation(x, potential=mu):
    return 2 * expit(-(x - potential) / kt)


# Chebyshev coefficients from cosine sums against the analytic results
rho_s = log_rho(a_s, b_s)
center_s, half_s = (a_s + b_s) / 2, (b_s - a_s) / 2
k = np.arange(1, 61)
log_c = chebyshev_coefficients(np.log, center_s, half_s, 60)[1:]
assert np.allclose(log_c, 2 * (-1.0)**(k + 1) * rho_s**(-k) / k, atol=1e-13)
fermi_c = chebyshev_coefficients(occupation, 0.0, half_h, 60)
r, s = fermi_poles(mu, kt, 0.0, half_h)
rho_h = abs(r[0])
assert np.isclose(rho_h, np.min(abs(r)))
for degree in range(3, 61):
    pole_sum = 8 * kt / half_h * np.sum(r**(-degree) / s).real
    assert abs(fermi_c[degree] - pole_sum) < 1e-10
rho_inside = np.sqrt(rho_h)
phase = np.exp(1j * np.linspace(0, 2 * np.pi, 4001))
ellipse = half_h * (rho_inside * phase + 1 / (rho_inside * phase)) / 2
maximum = np.max(abs(2 / (1 + np.exp((ellipse - mu) / kt))))
assert np.all(abs(fermi_c[1:]) <= 2 * maximum * rho_inside**(-k) + 1e-13)

# The rate rho^(-2m) is attained by the arcsine measure
fine = np.cos((np.arange(2000) + 0.5) * np.pi / 2000)
arcsine_integral = np.mean(np.log(center_s + half_s * fine))
for m in range(1, 9):
    points = np.cos((np.arange(m) + 0.5) * np.pi / m)
    error = np.mean(np.log(center_s + half_s * points)) - arcsine_integral
    assert np.isclose(error, np.log1p(rho_s**(-2 * m)) / m, rtol=1e-6)

# Random probes, exact quadratic forms and Lanczos data
probes, max_steps = 64, 60
vectors = rng.choice([-1.0, 1.0], size=(n, probes))
sparse_s, sparse_h = csr_matrix(overlap), csr_matrix(hamiltonian)
runs_s = [lanczos(sparse_s, v, 20) for v in vectors.T]
runs_h = [lanczos(sparse_h, v, max_steps) for v in vectors.T]
log_s = matrix_function(overlap, np.log)
density = matrix_function(hamiltonian, occupation)
forms_s = np.einsum('ij,ij->j', vectors, log_s @ vectors)
forms_h = np.einsum('ij,ij->j', vectors, density @ vectors)
exact_s = np.linalg.slogdet(overlap)[1]
exact_h = np.sum(occupation(eig_h))
var_s, var_h = sampling_variance(log_s), sampling_variance(density)
se_s, se_h = np.sqrt(var_s / probes), np.sqrt(var_h / probes)

# Variance law for single probes and for averages over 20 probes
many = rng.choice([-1.0, 1.0], size=(n, 4000))
for b, variance in ((log_s, var_s), (density, var_h)):
    q = np.einsum('ij,ij->j', many, b @ many)
    assert abs(q.var(ddof=1) / variance - 1) < 0.15
    batch = q.reshape(200, 20).mean(axis=1)
    assert abs(20 * batch.var(ddof=1) / variance - 1) < 0.45

print(f"orbitals n = {n}; probes N = {probes}")
print(f"overlap interval = [{a_s:.1f}, {b_s:.1f}]; rho = {rho_s:.4f}")
print(f"Hamiltonian interval = [{-half_h:.1f}, {half_h:.1f}] eV")
print(f"kT = {kt:.2f} eV; mu = {mu:.2f} eV; rho = {rho_h:.4f}")
print("log det: m, mean quad. error, largest |error|, bound (no unit)")
for m in (2, 4, 6, 8, 10):
    error = quadrature_samples(runs_s, m, np.log, n) - forms_s
    bound = log_bound(a_s, b_s, m, n)
    assert np.all(error > 0) and np.all(error <= bound)
    print(f"  {m:2d} {error.mean():.3e} {error.max():.3e} {bound:.3e}")
    if m == 2:
        few, all_mean = error[:16].mean(), error.mean()
        assert 0.75 < all_mean / few < 1.33
print(f"log det bias at m=2: 16 probes {few:.4f}, 64 probes {all_mean:.4f}")
print("count: m, mean quad. error, largest |error|, bound (electrons)")
for m in (10, 20, 30, 40, 50, 60):
    error = quadrature_samples(runs_h, m, occupation, n) - forms_h
    bound = fermi_bound(mu, kt, 0.0, half_h, m, n)
    assert np.all(abs(error) <= bound)
    print(f"  {m:2d} {error.mean():+.3e} {abs(error).max():.3e} {bound:.3e}")

# Smallest m whose bound is below one tenth of the sampling standard error
m_s = next(m for m in range(2, 21)
           if log_bound(a_s, b_s, m, n) < se_s / 10)
m_h = next(m for m in range(2, max_steps + 1)
           if fermi_bound(mu, kt, 0.0, half_h, m, n) < se_h / 10)
cases = (
    ("log det (no unit)", runs_s, m_s, np.log, forms_s, exact_s, var_s,
     log_bound(a_s, b_s, m_s, n)),
    ("electron count (electrons)", runs_h, m_h, occupation, forms_h,
     exact_h, var_h, fermi_bound(mu, kt, 0.0, half_h, m_h, n)))
for label, runs, m, function, forms, exact, variance, bound in cases:
    sample = quadrature_samples(runs, m, function, n)
    standard_error = np.sqrt(variance / probes)
    sample_error = sample.std(ddof=1) / np.sqrt(probes)
    assert abs(sample.mean() - exact) <= bound + 4.5 * standard_error
    print(label)
    print(f"  chosen m = {m}; matrix-vector products = {m * probes}")
    print(f"  estimate = {sample.mean():.4f}; dense value = {exact:.4f}")
    print(f"  total error = {sample.mean() - exact:+.4f}")
    print(f"  quadrature part = {np.mean(sample - forms):+.3e}")
    print(f"  quadrature bound = {bound:.3e}")
    print(f"  sampling part = {forms.mean() - exact:+.4f}")
    print(f"  one-probe variance V = {variance:.3f} (unit squared)")
    print(f"  standard error: from V {standard_error:.4f}, "
          f"from sample {sample_error:.4f}")
    print(f"  probes for standard error 1: {int(np.ceil(variance))}")

print("same Lanczos data: mu (eV), estimate, dense, std. error (electrons)")
for potential in (-2.0, -0.5, 1.0):
    def shifted(x):
        return occupation(x, potential)
    estimate = quadrature_samples(runs_h, m_h, shifted, n).mean()
    reference = np.sum(shifted(eig_h))
    variance = sampling_variance(matrix_function(hamiltonian, shifted))
    standard_error = np.sqrt(variance / probes)
    bound = fermi_bound(potential, kt, 0.0, half_h, m_h, n)
    assert abs(estimate - reference) <= bound + 4.5 * standard_error
    print(f"  {potential:+.1f} {estimate:.3f} {reference:.3f} "
          f"{standard_error:.3f}")

print("tests ok")
```

Output:

```
orbitals n = 400; probes N = 64
overlap interval = [0.2, 1.8]; rho = 2.0000
Hamiltonian interval = [-5.0, 5.0] eV
kT = 0.20 eV; mu = -0.50 eV; rho = 1.1342
log det: m, mean quad. error, largest |error|, bound (no unit)
   2 5.161e+00 6.965e+00 5.000e+01
   4 1.481e-01 2.298e-01 1.563e+00
   6 5.701e-03 9.099e-03 6.510e-02
   8 2.481e-04 4.221e-04 3.052e-03
  10 1.121e-05 2.021e-05 1.526e-04
log det bias at m=2: 16 probes 5.4931, 64 probes 5.1606
count: m, mean quad. error, largest |error|, bound (electrons)
  10 +6.481e+00 1.022e+01 1.742e+02
  20 -5.008e-01 6.203e-01 1.399e+01
  30 +1.723e-02 2.414e-02 1.126e+00
  40 -1.061e-04 4.350e-04 9.072e-02
  50 -3.069e-05 4.542e-05 7.306e-03
  60 +1.632e-06 1.994e-06 5.884e-04
log det (no unit)
  chosen m = 6; matrix-vector products = 384
  estimate = -40.2211; dense value = -38.0335
  total error = -2.1876
  quadrature part = +5.701e-03
  quadrature bound = 6.510e-02
  sampling part = -2.1933
  one-probe variance V = 176.287 (unit squared)
  standard error: from V 1.6597, from sample 1.7597
  probes for standard error 1: 177
electron count (electrons)
  chosen m = 36; matrix-vector products = 2304
  estimate = 323.2695; dense value = 326.8645
  total error = -3.5950
  quadrature part = +2.647e-03
  quadrature bound = 2.485e-01
  sampling part = -3.5976
  one-probe variance V = 603.323 (unit squared)
  standard error: from V 3.0703, from sample 3.1619
  probes for standard error 1: 604
same Lanczos data: mu (eV), estimate, dense, std. error (electrons)
  -2.0 153.563 156.042 2.533
  -0.5 323.270 326.864 3.070
  +1.0 547.502 547.271 2.950
tests ok
```
